**Lorentz-Lorenz analysis of fused silica**

The program evaluates $R=(M/\rho)(n^2-1)/(n^2+2)=(4\pi/3)N_A\alpha'$, where $M$ is the molar mass of SiO₂, $\rho$ the density, $n$ the refractive index at 589 nm, $R$ the molar refraction and $\alpha'$ the polarizability volume per formula unit. It asserts that the inputs 2.20 g/cm³ and 1.458 give 7.45 cm³/mol and 2.95 Å³. It sums the dipole fields in a wide slab, asserts that the sum agrees with the Lorentz value $4\pi/3$, and recovers the refractive index from that sum. Further assertions cover the cavity integral, the near-dipole sum in a cubic and in a stretched lattice, and the derivatives of $R$ by finite differences. For a sphere of 515 coupled dipoles it asserts that the mean moment exceeds the Lorentz-Lorenz prediction by less than 2% on a regular lattice, and by more than that lattice's excess but less than 10% with random shifts. The output gives 0.63% and 1.60% for these two cases. It also shows that setting the local field equal to the average field would overestimate $\alpha'$ by 37.5%.

## Verification by program

```python
"""
Result under test: the Lorentz-Lorenz relation
    R = (M/rho) (n^2 - 1)/(n^2 + 2) = (4 pi/3) N_A alpha_vol
applied to fused silica gives R = 7.45 cm^3/mol, alpha_vol = 2.95 A^3.
M: molar mass of SiO2, rho: density, n: refractive index at 589 nm,
R: molar refraction, alpha_vol = alpha/(4 pi eps0): polarizability volume
per SiO2 unit. Lattice sums use the lattice spacing as unit of length and
Gaussian-type fields (the factor 1/(4 pi eps0) is taken out).
"""
import numpy as np
from scipy.constants import N_A, epsilon_0, pi
from scipy.integrate import quad

# Inputs
molar_mass = 28.085 + 2 * 15.999      # g/mol
density = 2.20                        # g/cm^3
index = 1.458
wavelength_nm = 589.0
index_infrared = 1.45                 # rough, near 1 micrometre
static_permittivity = 3.9             # rough
A3_PER_CM3 = 1e24


def refraction(n, rho):
    return molar_mass / rho * (n**2 - 1) / (n**2 + 2)


def volume_from_refraction(r):
    return 3 * r / (4 * pi * N_A) * A3_PER_CM3


molar_volume = molar_mass / density
unit_volume = molar_volume / N_A * A3_PER_CM3       # A^3
spacing = unit_volume ** (1 / 3)                    # A
ratio = (index**2 - 1) / (index**2 + 2)
R = refraction(index, density)
alpha_vol = volume_from_refraction(R)
alpha_si = 4 * pi * epsilon_0 * alpha_vol * 1e-30
assert abs(R - 7.45) < 0.005
assert abs(alpha_vol - 2.95) < 0.005


def slab_local_field(radius=300.5, planes=4):
    """Field at a mid-plane site of a wide slab of unit dipoles parallel to its faces.
    Each plane is summed over a disc; the rest is integrated as a continuum."""
    m = int(radius) + 1
    x, y = np.meshgrid(np.arange(-m, m + 1.0), np.arange(-m, m + 1.0))
    disc = x**2 + y**2 <= radius**2
    x, y = x[disc], y[disc]
    total = 0.0
    for z in range(planes + 1):
        r2 = x**2 + y**2 + z**2
        keep = r2 > 0
        field = np.sum((3 * x[keep]**2 - r2[keep]) / r2[keep]**2.5)
        field += pi * radius**2 / (radius**2 + z**2)**1.5
        total += field if z == 0 else 2 * field
    return total


# Lorentz field by explicit sum, then the index rebuilt from the dipoles
summed_field = slab_local_field()
assert abs(summed_field - 4 * pi / 3) < 1e-4
reduced = alpha_vol / unit_volume
permittivity = 1 + 4 * pi * reduced / (1 - reduced * summed_field)
index_rebuilt = np.sqrt(permittivity)
assert abs(index_rebuilt - index) < 1e-4

# Field of the cavity wall charge, in units of P/eps0
cavity = quad(lambda t: 0.5 * np.cos(t)**2 * np.sin(t), 0, pi)[0]
assert abs(cavity - 1 / 3) < 1e-10


def near_field(stretch, radius=15.2):
    """Field along z at the centre of a sphere of unit dipoles along z."""
    g = np.arange(-16, 17.0)
    x, y, z = np.meshgrid(g, g, stretch * g, indexing="ij")
    r2 = x**2 + y**2 + z**2
    keep = (r2 > 0) & (r2 <= radius**2)
    return np.sum((3 * z[keep]**2 - r2[keep]) / r2[keep]**2.5)


near_cubic = near_field(1.0)
near_stretched = near_field(1.1)
stretched_fraction = near_stretched / (4 * pi / 3 / 1.1)
assert abs(near_cubic) < 1e-9
assert abs(near_stretched) > 0.1

# Sensitivity of R to the data
slope_n = 6 * index * molar_volume / (index**2 + 2)**2
slope_rho = -R / density
h = 1e-5
fd_n = (refraction(index + h, density) - refraction(index - h, density)) / (2 * h)
fd_rho = (refraction(index, density + h) - refraction(index, density - h)) / (2 * h)
assert abs(fd_n - slope_n) < 1e-6 * abs(slope_n)
assert abs(fd_rho - slope_rho) < 1e-6 * abs(slope_rho)


def sphere_excess(points):
    """Mean induced moment per unit, over alpha E0, minus one."""
    count = len(points)
    d = points[:, None, :] - points[None, :, :]
    r2 = np.sum(d**2, axis=2)
    np.fill_diagonal(r2, 1.0)
    t = 3 * d[:, :, :, None] * d[:, :, None, :] / r2[:, :, None, None]**2.5
    t -= np.eye(3) / r2[:, :, None, None]**1.5
    t[np.arange(count), np.arange(count)] = 0.0
    coupling = t.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)
    applied = np.tile(np.eye(3), (count, 1))
    moments = np.linalg.solve(np.eye(3 * count) - reduced * coupling, applied)
    return np.sum(applied * moments) / (3 * count) - 1


g = np.arange(-5, 6.0)
sites = np.array(np.meshgrid(g, g, g)).reshape(3, -1).T
sites = sites[np.sum(sites**2, axis=1) <= 25.01]
excess_lattice = sphere_excess(sites)
rng = np.random.default_rng(7)
max_shift = 0.15
draws = [sphere_excess(sites + rng.uniform(-max_shift, max_shift, sites.shape))
         for _ in range(4)]
excess_disorder = np.mean(draws)
assert -1e-10 < excess_lattice < 0.02
assert excess_lattice < excess_disorder < 0.10

# Other effects and mistakes, sized for the same material
alpha_no_local = (index**2 - 1) * unit_volume / (4 * pi)
R_infrared = refraction(index_infrared, density)
alpha_static = volume_from_refraction(refraction(np.sqrt(static_permittivity), density))

print(f"molar mass of SiO2: {molar_mass:.3f} g/mol")
print(f"density: {density:.2f} g/cm^3")
print(f"refractive index at {wavelength_nm:.0f} nm: {index:.3f}")
print(f"molar volume: {molar_volume:.3f} cm^3/mol")
print(f"number density: {N_A / molar_volume:.4e} per cm^3")
print(f"volume per SiO2 unit: {unit_volume:.2f} A^3")
print(f"spacing (cube root): {spacing:.3f} A")
print(f"n^2: {index**2:.6f}")
print(f"(n^2-1)/(n^2+2): {ratio:.5f}")
print(f"molar refraction R: {R:.3f} cm^3/mol")
print(f"polarizability volume: {alpha_vol:.3f} A^3")
print(f"polarizability in SI: {alpha_si:.3e} C m^2/V")
print(f"local field over mean field (n^2+2)/3: {(index**2 + 2) / 3:.4f}")
print(f"cavity wall field by quadrature: {cavity:.6f} P/eps0")
print(f"slab dipole sum: {summed_field:.5f} (4 pi/3 = {4 * pi / 3:.5f})")
print(f"index rebuilt from the dipole sum: {index_rebuilt:.5f}")
print(f"near-dipole sum, cubic: {abs(near_cubic):.1e} (spacing = 1)")
print(f"near-dipole sum, 10% stretch: {near_stretched:.3f} (spacing = 1)")
print(f"the same over the Lorentz field: {100 * stretched_fraction:.1f} %")
print(f"dR/dn: {slope_n:.3f} cm^3/mol")
print(f"change of R for +0.001 in n: {0.001 * slope_n:.4f} cm^3/mol")
print(f"change of R for +0.01 g/cm^3: {0.01 * slope_rho:.4f} cm^3/mol")
print(f"polarizability volume if E_loc = E: {alpha_no_local:.3f} A^3")
print(f"error of that choice: {100 * (alpha_no_local / alpha_vol - 1):.1f} %")
print(f"dipoles in test sphere: {len(sites)}")
print(f"moment excess, regular lattice: {100 * excess_lattice:.2f} %")
print(f"largest random shift per axis: {max_shift * spacing:.2f} A")
print(f"moment excess, disordered (mean of 4): {100 * excess_disorder:.2f} %")
print(f"range over the draws: {100 * min(draws):.2f} to {100 * max(draws):.2f} %")
print(f"rough index near 1 micrometre: {index_infrared:.2f}")
print(f"R with that index: {R_infrared:.2f} cm^3/mol")
print(f"rough static permittivity: {static_permittivity:.1f}")
print(f"apparent volume from static value: {alpha_static:.2f} A^3")
print(f"spacing over vacuum wavelength: {spacing / (10 * wavelength_nm):.1e}")
print("no test failed")
```

It prints:

```
molar mass of SiO2: 60.083 g/mol
density: 2.20 g/cm^3
refractive index at 589 nm: 1.458
molar volume: 27.310 cm^3/mol
number density: 2.2051e+22 per cm^3
volume per SiO2 unit: 45.35 A^3
spacing (cube root): 3.566 A
n^2: 2.125764
(n^2-1)/(n^2+2): 0.27286
molar refraction R: 7.452 cm^3/mol
polarizability volume: 2.954 A^3
polarizability in SI: 3.287e-40 C m^2/V
local field over mean field (n^2+2)/3: 1.3753
cavity wall field by quadrature: 0.333333 P/eps0
slab dipole sum: 4.18879 (4 pi/3 = 4.18879)
index rebuilt from the dipole sum: 1.45800
near-dipole sum, cubic: 4.4e-16 (spacing = 1)
near-dipole sum, 10% stretch: -1.076 (spacing = 1)
the same over the Lorentz field: -28.3 %
dR/dn: 14.036 cm^3/mol
change of R for +0.001 in n: 0.0140 cm^3/mol
change of R for +0.01 g/cm^3: -0.0339 cm^3/mol
polarizability volume if E_loc = E: 4.063 A^3
error of that choice: 37.5 %
dipoles in test sphere: 515
moment excess, regular lattice: 0.63 %
largest random shift per axis: 0.53 A
moment excess, disordered (mean of 4): 1.60 %
range over the draws: 1.57 to 1.68 %
rough index near 1 micrometre: 1.45
R with that index: 7.34 cm^3/mol
rough static permittivity: 3.9
apparent volume from static value: 5.32 A^3
spacing over vacuum wavelength: 6.1e-04
no test failed
```
